\section*{Why n-type doping multiplies gallium vacancies in GaAs as (n/ni)³}

\section{The cube law and its conditions}

At a fixed temperature $T$ and a fixed arsenic chemical potential $\mu_{\rm As}$, the equilibrium density $V_3$ of isolated, triply negative gallium vacancies in nondegenerate GaAs obeys
\begin{equation}
\frac{V_3}{V_{3,i}}=\left(\frac{n}{n_i}\right)^{3}.
\label{law}
\end{equation}
Here $n$ is the electron density at the temperature where the vacancies equilibrate, and $n_i$ and $V_{3,i}$ are the electron and vacancy densities of undoped crystal at that same temperature. The cube arises because each vacancy takes three electrons from the Fermi level, and each electron contributes one factor $n/n_i$.

The law assumes that vacancies are dilute and can equilibrate, that the carriers are nondegenerate, and that doping does not shift the band edges or the vacancy's own free energy. It concerns the actual electron density, which is not in general the donor density. In the example below, $10^{18}$ donors per cm$^3$ at 1100 K raise $V_3$ by a factor of about 830.

\section{Derivation}

\subsection{The atomic part of the cost}

The reaction that forms the vacancy is
\begin{equation}
{\rm Ga_{Ga}}+3e^-\;\rightleftharpoons\;V_{\rm Ga}^{3-}+{\rm Ga(reservoir)}.
\end{equation}
Equilibrium with the crystal requires $\mu_{\rm Ga}+\mu_{\rm As}=g_{\rm GaAs}$, where $g_{\rm GaAs}$ is the free energy of the crystal per formula unit. Hence $\mu_{\rm Ga}=g_{\rm GaAs}-\mu_{\rm As}$. Fixing $T$ and $\mu_{\rm As}$ fixes the free energy of the removed gallium atom.

Measure electron energies from the valence-band edge. Let $G_q$ be the free energy of forming a vacancy that holds $q$ extra electrons, with those electrons supplied at the valence edge. It includes $\mu_{\rm Ga}$, vibrational entropy and level degeneracy, but not the entropy of choosing sites. At fixed $T$ and $\mu_{\rm As}$ it is a constant.

\subsection{Minimising the free energy}

Let $S$ be the density of gallium sites, $V_q$ the density of vacancies in charge state $-q$, and $V=\sum_qV_q$. The number of arrangements per unit volume is $S!/[(S-V)!\prod_qV_q!]$. Stirling's formula turns its logarithm into the site entropy. Adding ideal electron and hole gases gives the free energy per volume,
\begin{align}
f={}&n\left[E_g+kT\left(\ln\frac{n}{N_c}-1\right)\right]
+p\,kT\left(\ln\frac{p}{N_v}-1\right)+\sum_qV_qG_q\nonumber\\
&+kT\left[\sum_qV_q\ln\frac{V_q}{S}+(S-V)\ln\frac{S-V}{S}\right].
\label{f}
\end{align}
Here $E_g$ is the gap, $p$ the hole density, and $N_c$, $N_v$ the effective densities of states. With ionised donors of density $N_D$, charge neutrality reads
\begin{equation}
n=N_D+p-\sum_q qV_q .
\label{neutral}
\end{equation}
We take $p$ and the $V_q$ as independent variables, so that $\partial n/\partial p=1$ and $\partial n/\partial V_q=-q$. The free energy of one more electron is
\begin{equation}
E_F\equiv\frac{\partial f}{\partial n}=E_g+kT\ln\frac{n}{N_c},
\label{ef}
\end{equation}
since the derivative of $n(\ln n-1)$ is $\ln n$. Setting the total derivative with respect to $p$ to zero gives
\begin{equation}
E_F+kT\ln\frac{p}{N_v}=0
\quad\Rightarrow\quad
np=N_cN_ve^{-E_g/kT}\equiv n_i^2 .
\end{equation}
In undoped crystal the charge on the vacancies is negligible, so $n=p$ and this $n_i$ is the undoped electron density defined above. For $V_q$, the first entropy term contributes $kT[\ln(V_q/S)+1]$ and the second $-kT[\ln((S-V)/S)+1]$. The two units cancel, leaving
\begin{equation}
G_q-qE_F+kT\ln\frac{V_q}{S-V}=0 .
\end{equation}
For dilute vacancies $S-V\simeq S$, so
\begin{equation}
V_q=S\exp\left[-\frac{G_q-qE_F}{kT}\right].
\label{vq}
\end{equation}

\subsection{From Fermi level to electron density}

Equation (\ref{ef}) rests on Boltzmann statistics. When $E_F$ lies well below the conduction edge, the occupation of a state at energy $E$ is $e^{-(E-E_F)/kT}$. The factor $e^{E_F/kT}$ then leaves the sum over states, whatever the number or shape of the valleys; these affect $N_c$ alone. Let $E_i$ be the Fermi level of undoped crystal. Dividing $n=N_ce^{(E_F-E_g)/kT}$ by $n_i=N_ce^{(E_i-E_g)/kT}$ gives
\begin{equation}
\frac{n}{n_i}=e^{(E_F-E_i)/kT}.
\label{ratio}
\end{equation}
In the ratio of (\ref{vq}) to its undoped value, $S$ and $G_q$ cancel:
\begin{equation}
\frac{V_q}{V_{q,i}}=e^{q(E_F-E_i)/kT}=\left(\frac{n}{n_i}\right)^q .
\label{qlaw}
\end{equation}
The case $q=3$ is (\ref{law}). The case $q=0$ shows what doping does not do: the neutral vacancy density stays fixed, so removing the atom has become no easier. What has changed is the free energy gained when electrons move from the Fermi level into the vacancy.

A measurement that counts all charge states sees a different power. Since $d\ln V_q/d\ln n=q$,
\begin{equation}
\frac{d\ln V}{d\ln n}=\frac{1}{V}\sum_qV_q\frac{d\ln V_q}{d\ln n}
=\frac{\sum_qqV_q}{\sum_qV_q},
\end{equation}
which is the mean number of held electrons. It approaches three when the triply negative state dominates.

\section{How large: an anneal at 1100 K}

The example uses round, rough parameters in the regime of GaAs: $E_g=1.00$ eV, three sets of conduction valleys, and site density $S=2.218\times10^{22}$ cm$^{-3}$. The neutral vacancy costs 3.30 eV at 100 Torr of As$_4$, and its successive acceptor levels lie 0.1, 0.2 and 0.3 eV above the valence edge. Thus $G_3=3.30+0.1+0.2+0.3=3.90$ eV. The densities were found by numerically minimising (\ref{f}), extended by a finite As$_4$ gas, under neutrality and without inserting a Fermi level. The printed values follow in the numerical output.

In undoped crystal $n_i=1.06\times10^{17}$ cm$^{-3}$. With $N_D=10^{18}$ cm$^{-3}$, the minimum lies at $n=9.96\times10^{17}$ cm$^{-3}$, so $n/n_i=9.385$. With $kT=0.0948$ eV, the Fermi level rises by
\begin{equation}
E_F-E_i=kT\ln 9.385=0.212\ {\rm eV}.
\end{equation}
Three electrons lower the vacancy's formation free energy by 0.637 eV, from 2.087 to 1.450 eV. The density rises from $6.07\times10^{12}$ to $5.01\times10^{15}$ cm$^{-3}$, a factor of 827, which equals $9.385^3$ to the digits given. The factor depends on the rough band parameters through $n_i$: a gap of 1.02 eV with valley offsets of 0.24 and 0.54 eV would give about 780, and a gap of 1.0175 eV with offsets of 0.236 and 0.537 eV about 720. The law also works downwards: $10^{18}$ acceptors per cm$^3$ give $n/n_i=0.105$ and reduce $V_3$ to $1.16\times10^{-3}$ of its undoped value. In that p-type crystal the mean number of held electrons is 2.66, so the total vacancy density no longer follows a cube. This mean depends on the chosen acceptor levels. With levels at 0.3, 0.6 and 0.8 eV it would be only about 2.5 even with $10^{18}$ donors per cm$^3$, though $V_3$ itself would still follow the cube of $n/n_i$.

\section{Why the power in donor density differs}

While the vacancies carry little charge, (\ref{neutral}) becomes $n-n_i^2/n=N_D$. Multiplying by $n$ and taking the positive root gives
\begin{equation}
n=\frac{N_D}{2}+\sqrt{\frac{N_D^2}{4}+n_i^2}.
\label{quad}
\end{equation}
For $N_D\ll n_i$ this is $n\simeq n_i+N_D/2$, and therefore $V_3/V_{3,i}\simeq1+3N_D/(2n_i)$: the first donors have a linear effect. For $N_D\gg n_i$, $n\simeq N_D$ and the cube in donor density appears, until the vacancies begin to take up the electrons.

To include that self-compensation, keep only the triply negative state and write $n-p+3V_3=N_D$. Because $dp=-p\,d\ln n$ and $dV_3=3V_3\,d\ln n$,
\begin{equation}
(n+p+9V_3)\,d\ln n=N_D\,d\ln N_D
\quad\Rightarrow\quad
\frac{d\ln V_3}{d\ln N_D}=\frac{3N_D}{n+p+9V_3}.
\label{power}
\end{equation}
If vacancies held most of the donor electrons, $3V_3\simeq N_D$ and the power would fall to one. This is the limit of the model, which real carriers may reach only after they have become degenerate.

Between donor densities of $1\times10^{17}$, $3\times10^{17}$, $1\times10^{18}$ and $3\times10^{18}$ cm$^{-3}$, the average powers are 1.88, 2.73 and 2.73. The last does not move closer to three because self-compensation has set in. Equation (\ref{quad}), which omits it, would give 2.97 for that step. At $3\times10^{18}$ cm$^{-3}$ the vacancies hold electrons equal to 10\% of the donors, and (\ref{power}) gives a local power of about 2.5. The cube in $n/n_i$ is unaffected.

\section{Arsenic pressure must be held fixed}

For equilibrium with As$_4$ vapour, $\mu_{\rm As}=\mu_{{\rm As}_4}/4$. An ideal vapour at partial pressure $P$ has $\mu_{{\rm As}_4}={\rm const}+kT\ln P$, so a change from $P_0$ to $P$ gives
\begin{equation}
\Delta\mu_{\rm As}=\frac{kT}{4}\ln\frac{P}{P_0},\qquad
\Delta G_3=\Delta\mu_{\rm Ga}=-\Delta\mu_{\rm As}.
\end{equation}
Inserting this in (\ref{vq}) yields $V_3\propto P^{1/4}n^3$ at fixed $T$. A sixteenfold pressure increase doubles $V_3$ at equal $n$, as the numerical minimisation also finds. Two samples annealed at different arsenic pressures therefore cannot be compared through $n$ alone.

\section{What shifts the result}

\subsection{Degeneracy and band shape}

At high density the Pauli principle requires a higher $E_F$ for a given $n$ than (\ref{ef}) states, so more vacancies form. Put $z=e^{(E_F-E_g)/kT}$. For a parabolic valley at offset $\Delta_j$ that holds a fraction $s_j$ of the nondegenerate electrons, the first correction to Boltzmann statistics gives
\begin{equation}
n\simeq N_cz-\frac{N_c\sigma z^2}{2^{3/2}},\qquad
\sigma=\sum_js_je^{-\Delta_j/kT}.
\end{equation}
The factor $2^{-3/2}$ comes from expanding the Fermi function as $e^{-x}z-e^{-2x}z^2$ and integrating with weight $\sqrt{x}$. Solving to second order in $n/N_c$ gives $z\simeq(n/N_c)[1+\sigma n/(2^{3/2}N_c)]$. Since $V_3\propto z^3$, the cube law acquires the factor
\begin{equation}
1+\frac{3\sigma(n-n_i)}{2^{3/2}N_c}.
\end{equation}
The fractions 0.375, 0.451 and 0.173 at offsets 0, 0.30 and 0.45 eV give $\sigma\simeq0.40$. With $N_c=6.9\times10^{18}$ cm$^{-3}$ the factor is 1.05 for the main example, in agreement with full Fermi--Dirac integration. At $3\times10^{18}$ donors per cm$^3$ the integration gives 1.15. A nonparabolicity of 0.9 eV$^{-1}$ in the lowest valley raises $n_i$ by 6\%, but changes the vacancy ratio at given $n/n_i$ by less than 1\%. At a given donor density the larger $n_i$ still lowers the ratio by about 15\%.

\subsection{Coulomb correlation}

A charge $-ze$ attracts a screening cloud. With inverse screening length $\kappa$ and permittivity $\epsilon$, linear screening changes the potential at the charge by $+ze\kappa/(4\pi\epsilon)$. Building up the charge gradually supplies a factor one half, so its free energy changes by
\begin{equation}
-\frac{z^2e^2\kappa}{8\pi\epsilon}=-z^2kT\,\frac{\kappa l_B}{2},
\qquad l_B=\frac{e^2}{4\pi\epsilon kT}.
\end{equation}
The vacancy gains nine units of $kT\kappa l_B/2$, and the three free electrons it replaces gave up one each. The net six units multiply the ratio in (\ref{law}) by $\exp[6\,\Delta(\kappa l_B/2)]=\exp(3l_B\Delta\kappa)$. The screening length is 17.6 nm in undoped and 5.72 nm in doped crystal, and $l_B=1.169$ nm:
\begin{equation}
\exp\left[3(1.169)\left(\frac{1}{5.72}-\frac{1}{17.61}\right)\right]=1.51 .
\end{equation}
This is a size estimate. It treats donors as mobile; if they were left out of the screening, the factor would be about 1.3. It also leaves out exchange between electrons, and $3l_B/(5.72\ {\rm nm})=0.61$ is not small, as linear screening would require.

\subsection{Vacancy--donor pairs}

A donor on a gallium site can bind to a vacancy on one of its 12 nearest gallium neighbours. Each such site holds a free donor with probability $D/S$, where $D$ is the free-donor density, multiplied by $e^{B/kT}$ for binding energy $B$. Thus
\begin{equation}
\frac{V_{\rm pair}}{V_3}=12\,\frac{D}{S}\,e^{B/kT}.
\end{equation}
Point charges $+e$ and $-3e$ at 0.400 nm, with relative permittivity 13, give $B=0.832$ eV and a ratio of 3.4. The permittivity rises with temperature, and a value of 14 would roughly halve this ratio. Most triply negative vacancies would then be paired. The pair density follows $Dn^3$. This is a fourth power of the donor density only where $D$ and $n$ are both proportional to it; electrons taken up by vacancies and pairs lower the power.

Pairs also take electrons. Including them lowers $n$ to $9.53\times10^{17}$ cm$^{-3}$ and the isolated density to $4.39\times10^{15}$ cm$^{-3}$. The isolated vacancies still obey the law: their ratio to undoped crystal is 724, equal to $(n/n_i)^3$ at the new $n$. The binding energy is uncertain, because a bulk permittivity is doubtful at atomic distance; 0.1 eV less would reduce the pair-to-isolated ratio by a factor of about 2.9 at fixed $D$. Pairing and Coulomb correlation describe overlapping parts of the same attraction, so their factors should not be multiplied.

\section{Reading and using the law in practice}

An error of 0.1 eV in $G_3$ changes the absolute density by a factor of about 2.9 at fixed $n$, but cancels from (\ref{law}). An error in $n_i$ does not cancel: at fixed $n$, a value 5\% too high lowers the predicted ratio by 14\%. If the point-charge binding energy is right, the assumption of isolated vacancies is the weakest of those sized here; with 0.2 eV less binding, pairs would raise the total vacancy density by only about 40\%. With the pairing estimate, isolated and paired vacancies together reach about $2.0\times10^{16}$ cm$^{-3}$, four times the density found without pairs. This leaves out vacancies that bind two donors, which in the same point-charge estimate would raise the total by about 13\%. Slow vacancy transport may also prevent equilibrium, an effect not sized here.

Three working rules follow, within the stated conditions.
\begin{itemize}
\item Use $n$ and $n_i$ at the temperature where vacancies last equilibrated. For 300 K the same model, with a gap of 1.42 eV, gives $n_i\simeq2\times10^6$ cm$^{-3}$. Putting that value into the cube for $10^{18}$ electrons per cm$^3$ would give a meaningless enhancement of $10^{35}$.
\item State which vacancies are counted. Isolated triply negative vacancies follow the cube of $n$. The count of all isolated charge states has a lower power wherever the other states matter, and the total including pairs has a different power again.
\item To halve $V_3$ at fixed temperature, either lower $n$ by 21\% at fixed arsenic pressure, since $2^{-1/3}=0.79$, or lower the As$_4$ pressure sixteenfold at fixed $n$. Electron density is much the stronger control. The 21\% holds for the ideal cube; with the degeneracy and Coulomb-correlation estimates above it becomes about 19\% in the example.
\end{itemize}

\section*{Computed values}
\begin{verbatim}
temperature 1100 K, kT 0.09479 eV, gap 1.00 eV
Gamma valley: offset 0.00 eV, DOS mass 0.06 m0, electron share 0.375
L valley: offset 0.30 eV, DOS mass 0.56 m0, electron share 0.451
X valley: offset 0.45 eV, DOS mass 0.85 m0, electron share 0.173
hole DOS mass 0.50 m0, relative permittivity 13.0
Nc 6.905e+18 cm^-3, Nv 6.229e+19 cm^-3
lattice constant 0.565 nm, Ga sites 2.218e+22 cm^-3
neutral vacancy free energy 3.30 eV at As4 100 Torr
vacancy levels above valence edge: [0.1, 0.2, 0.3] eV
G_3 with Fermi level at valence edge 3.90 eV
ni from band formula 1.0616e+17 cm^-3
donors, n, V3 (cm^-3); n/ni; (n/ni)^3; V3/V3_undoped:
  0.0e+00 1.0615e+17 6.0656e+12; 1.0000; 1.00; 1.00
  1.0e+17 1.6730e+17 2.3742e+13; 1.5760; 3.91; 3.91
  3.0e+17 3.3325e+17 1.8766e+14; 3.1393; 30.94; 30.94
  1.0e+18 9.9623e+17 5.0135e+15; 9.3847; 826.55; 826.55
  3.0e+18 2.7033e+18 1.0017e+17; 25.4661; 16515.26; 16515.19
acceptors 1e18 cm^-3: n 1.1146e+16 cm^-3, n/ni 0.10500
  (n/ni)^3 1.1577e-03, V3/V3_undoped 1.1577e-03
Main example: donors 1.0e+18 cm^-3
Fermi level undoped 0.6042 eV, doped 0.8165 eV, rise 0.2122 eV
V3 formation free energy undoped 2.0873 eV, doped 1.4505 eV, drop 0.6367 eV
powers of n for V0, V1, V2, V3: 0.0000 1.0000 2.0000 3.0000
mean held electrons: undoped 2.960, donor-doped 2.996, acceptor-doped 2.656
local power of total vacancies, acceptor-doped 2.653
power of V3 in donor density between ladder steps from 1e17 cm^-3: 1.882 2.729 2.726
As4 pressure x16: V3 at equal n multiplied by 2.0000
Neglected effects:
electrons held by vacancies / donors: 0.0150 at 1e18, 0.1002 at 3e18 cm^-3
degeneracy factor on V3 ratio: 1.0057 at n = 2e17 cm^-3,
  1.0529 at 1e18 donors, 1.1509 at 3e18 donors
nonparabolicity 0.9 /eV in Gamma: ni changes by factor 1.0623,
  V3 ratio factor with degeneracy becomes 1.0481
screening length: undoped 17.61 nm, doped 5.72 nm; Bjerrum length 1.169 nm
Coulomb-correlation factor on V3 ratio 1.513
donor Bohr radius 11.47 nm
pair distance 0.400 nm, point-charge binding 0.832 eV
pairs per isolated V3 3.447, pairs 1.514e+16 cm^-3
  with pairs: n 9.5320e+17, isolated V3 4.3915e+15 cm^-3
  with pairs: V3/V3_undoped 724.00, (n/ni)^3 724.00
300 K: gap 1.42 eV, ni 2.14e+06 cm^-3, wrong cube 1.0e+35
\end{verbatim}
